# Square-root relaxation and hole digging in dipole-coupled molecular magnets: a program that tests the result

```python
"""
Dipole-coupled molecular magnets that tunnel only near zero local field.
Result under test: from saturation M/Ms = 1 - sqrt(t/tau), with
    tau = pi*kappa*(1+eta^2)/(8*area),
in the range sigma/kappa << n << 1; and a hole at zero field in the
magnetization-weighted local-field distribution, not in the plain histogram.
Symbols: n = reversed fraction; sigma = rms width of the tunnelling window (mT);
area = integral of flip rate over field (mT/s); b = dipole field scale (mT);
kappa*n = half-width and eta*kappa*n = centre of the field distribution made
by dilute reversed spins. Fields are in mT and times in s.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20517)
MU_B = const.physical_constants["Bohr magneton"][0]
KB, HBAR = const.k, const.hbar

# ---------------- example inputs (rough Fe8-like regime) ----------------
SPIN, G_FACTOR = 10, 2.0
CELL_NM = 1.25
SPLITTING_K = 1.0e-7
SIGMA = 0.5
SIGMA_NARROW = 0.05
TEMPERATURE = 0.1
M_START = 0.6
BARRIER_K, ATTEMPT_HZ = 25.0, 1.0e7
ANISO_D_K, ANISO_E_K = 0.29, 0.046

moment = G_FACTOR * MU_B * SPIN
b = 1e3 * const.mu_0 * moment / (4 * np.pi * (CELL_NM * 1e-9) ** 3)
kappa = 16 * np.pi**2 / (9 * np.sqrt(3)) * b
log_integral = 2 / 3 - 2 * np.log(2 + np.sqrt(3)) / (3 * np.sqrt(3))
eta = (8 * np.pi / 3) * b * log_integral / kappa
area = 1e3 * np.pi * (KB * SPLITTING_K) ** 2 / (4 * HBAR * moment)
tau = np.pi * kappa * (1 + eta**2) / (8 * area)
peak_rate = area / (np.sqrt(2 * np.pi) * SIGMA)


# ---------------- golden-rule rate against exact two-level motion --------
def golden_rate(delta, bias, width, hbar):
    gauss = np.exp(-bias**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)
    return np.pi * delta**2 / (2 * hbar) * gauss


def averaged_flip_probability(delta, bias, time):
    """Two-level oscillation averaged over a unit-width Gaussian bias, hbar=1."""
    eps = np.linspace(-9, 9, 36001)
    weight = np.exp(-(eps - bias) ** 2 / 2) / np.sqrt(2 * np.pi)
    omega = np.sqrt(eps**2 + delta**2)
    prob = (delta / omega) ** 2 * np.sin(omega * time / 2) ** 2
    return np.sum(weight * prob) * (eps[1] - eps[0])


rate_errors = []
for bias in (0.0, 1.0):
    slope = (averaged_flip_probability(1e-4, bias, 40.0)
             - averaged_flip_probability(1e-4, bias, 20.0)) / 20.0
    rate_errors.append(abs(slope / golden_rate(1e-4, bias, 1.0, 1.0) - 1))
assert max(rate_errors) < 2e-3, rate_errors
# The physical peak rate from energies must agree with the field-area form.
energy_sigma = 2 * moment * SIGMA * 1e-3
assert abs(golden_rate(KB * SPLITTING_K, 0, energy_sigma, HBAR)
           / peak_rate - 1) < 1e-10


# ---------------- lattice tools ----------------
def dipole_kernel(size, uniform=0.0):
    """Minimum-image dipole kernel; 'uniform' adds a sample-shape mean field."""
    x = (np.arange(size) + size // 2) % size - size // 2
    X, Y, Z = np.meshgrid(x, x, x, indexing="ij")
    r2 = (X**2 + Y**2 + Z**2).astype(float)
    r2[0, 0, 0] = 1.0
    kernel = b * (3 * Z**2 - r2) / r2**2.5 + uniform / size**3
    kernel[0, 0, 0] = 0.0
    return kernel


def local_field(kernel, spins):
    return np.fft.ifftn(np.fft.fftn(kernel) * np.fft.fftn(spins)).real


def relax(kernel, spins, field, width, t_end=np.inf, n_end=1.0):
    """Rejection-free kinetic Monte Carlo with a Gaussian tunnelling window."""
    size = kernel.shape[0]
    count = size**3
    doubled = np.tile(2 * kernel, (2, 2, 2))
    B = field.copy()
    flat_B = B.reshape(-1)
    start = spins.reshape(-1)
    s = start.copy()
    peak = area / (np.sqrt(2 * np.pi) * width)
    time, reversed_count = 0.0, 0
    times, fractions = [], []
    while reversed_count < n_end * count:
        near = np.flatnonzero(np.abs(flat_B) < 5 * width)
        if near.size == 0:
            break
        cumulative = np.cumsum(np.exp(-0.5 * (flat_B[near] / width) ** 2))
        time += rng.exponential(1 / (peak * cumulative[-1]))
        if time > t_end:
            break
        site = near[np.searchsorted(cumulative, rng.random() * cumulative[-1])]
        i, rest = divmod(int(site), size * size)
        j, k = divmod(rest, size)
        change = doubled[size - i:2 * size - i, size - j:2 * size - j,
                         size - k:2 * size - k]
        if s[site] > 0:
            np.subtract(B, change, out=B)
        else:
            np.add(B, change, out=B)
        s[site] = -s[site]
        reversed_count += 1 if s[site] != start[site] else -1
        times.append(time)
        fractions.append(reversed_count / count)
    return np.array(times), np.array(fractions), s.reshape(B.shape), B


def mean_passage_times(runs, levels):
    table = [[t[np.argmax(n >= level)] for level in levels] for t, n in runs]
    return np.mean(table, axis=0)


def exponent(levels, passage):
    return 1 / np.polyfit(np.log(levels), np.log(passage), 1)[0]


# ---------------- field law of randomly placed reversed spins ------------
big_kernel = dipole_kernel(61)
assert abs(big_kernel.sum()) < 1e-6 * b
n_random = 0.01
widths, centres, densities = [], [], []
for _ in range(4):
    spins = np.where(rng.random(big_kernel.shape) < n_random, -1.0, 1.0)
    fields = local_field(big_kernel, spins)
    scale = kappa * np.mean(spins < 0)
    q1, q2, q3 = np.percentile(fields, [25, 50, 75])
    widths.append((q3 - q1) / (2 * scale))
    centres.append(q2 / scale)
    near_zero = np.mean(np.abs(fields) < 0.2 * scale) / (0.4 * scale)
    densities.append(near_zero * np.pi * scale * (1 + eta**2))
width_ratio, centre_ratio = np.mean(widths), np.mean(centres)
density_ratio = np.mean(densities)
# Tolerances cover lattice corrections and finite numbers of reversed spins.
assert abs(width_ratio - 1) < 0.08, width_ratio
assert abs(centre_ratio - eta) < 0.05, centre_ratio
assert abs(density_ratio - 1) < 0.08, density_ratio


# ---------------- relaxation from saturation ----------------
def saturated_runs(size, width, n_end, repeats, uniform=0.0):
    kernel = dipole_kernel(size, uniform)
    up = np.ones(kernel.shape)
    # The applied field cancels the initial uniform field, so B starts at zero.
    return [relax(kernel, up, np.zeros(kernel.shape), width, n_end=n_end)[:2]
            for _ in range(repeats)]


narrow = saturated_runs(41, SIGMA_NARROW, 0.03, 3)
levels = np.geomspace(0.004, 0.02, 9)
passage = mean_passage_times(narrow, levels)
power_narrow = exponent(levels, passage)
tau_simulated = np.mean(passage / (4 * levels**2))
assert 0.42 < power_narrow < 0.58, power_narrow
# Random placement is only an estimate of the prefactor: a factor two allowed.
assert 0.5 < tau_simulated / tau < 2.0, tau_simulated / tau

example = saturated_runs(41, SIGMA, 0.05, 3)
example_levels = np.geomspace(0.02, 0.05, 7)
power_example = exponent(example_levels,
                         mean_passage_times(example, example_levels))
assert 0.42 < power_example < 0.60, power_example
time_narrow = mean_passage_times(narrow, [0.03])[0]
time_example = mean_passage_times(example, [0.03])[0]
window_time_ratio = time_example / time_narrow
assert 0.7 < window_time_ratio < 1.4, window_time_ratio

SIGMA_OPEN = 300.0
open_runs = saturated_runs(21, SIGMA_OPEN, 0.1, 3)
open_levels = np.geomspace(0.01, 0.095, 7)
power_open = exponent(open_levels, mean_passage_times(open_runs, open_levels))
assert 0.85 < power_open < 1.12, power_open

film_mean_field = -(8 * np.pi / 3) * b
film = saturated_runs(41, SIGMA_NARROW, 0.015, 2, uniform=film_mean_field)
film_slowdown = (mean_passage_times(film, [0.015])[0]
                 / mean_passage_times(narrow, [0.015])[0])
film_shift = eta - 2 * film_mean_field / kappa
film_estimate = (1 + film_shift**2) / (1 + eta**2)
assert film_slowdown > 1.3, film_slowdown

# ---------------- hole from a random, partly polarized state -------------
hole_kernel = dipole_kernel(51)
hole_time = 0.75 / peak_rate
B_before, B_after, s_before, s_after = [], [], [], []
for _ in range(3):
    spins = np.where(rng.random(hole_kernel.shape) < (1 + M_START) / 2, 1., -1.)
    fields = local_field(hole_kernel, spins)
    _, _, final, final_B = relax(hole_kernel, spins, fields, SIGMA,
                                 t_end=hole_time)
    assert np.max(np.abs(final_B - local_field(hole_kernel, final))) < 1e-8
    B_before.append(fields.ravel())
    B_after.append(final_B.ravel())
    s_before.append(spins.ravel())
    s_after.append(final.ravel())
B_before, B_after = np.concatenate(B_before), np.concatenate(B_after)
s_before, s_after = np.concatenate(s_before), np.concatenate(s_after)

n_hole = np.mean(s_before != s_after)
displacement = np.median(np.abs(B_after - B_before))
displacement_ratio = displacement / (kappa * n_hole)
assert abs(displacement_ratio - 1) < 0.15, displacement_ratio
density_zero = np.mean(np.abs(B_before) < 3.0) / 6.0

# Kinetic equation for local polarization relative to its starting value.
grid = np.linspace(-40, 40, 4096, endpoint=False)
dB = grid[1] - grid[0]
wave = np.abs(2 * np.pi * np.fft.fftfreq(grid.size, dB))
rate = peak_rate * np.exp(-grid**2 / (2 * SIGMA**2))
c_kinetic, n_kinetic = np.ones(grid.size), 0.0
steps = 400
dt = hole_time / steps
for _ in range(steps):
    dn = density_zero * np.sum(rate * c_kinetic) * dB * dt
    c_kinetic = c_kinetic * np.exp(-2 * rate * dt)
    c_kinetic = np.fft.ifft(np.fft.fft(c_kinetic)
                            * np.exp(-kappa * dn * wave)).real
    n_kinetic += dn
c_static = np.exp(-2 * rate * hole_time)

edges = [0, 0.25, 0.5, 1.0, 1.5, 2.0, 3.0, 5.0, 8.0, 12.0]
profile = []
for low, high in zip(edges[:-1], edges[1:]):
    chosen = (np.abs(B_after) >= low) & (np.abs(B_after) < high)
    cells = (np.abs(grid) >= low) & (np.abs(grid) < high)
    profile.append((low, high, s_after[chosen].mean() / s_before.mean(),
                    c_kinetic[cells].mean(), c_static[cells].mean()))
assert profile[0][2] < 0.75 and profile[-1][2] > 0.93, profile
assert abs(profile[0][2] - profile[0][3]) < 0.10, profile[0]
assert abs(n_hole / n_kinetic - 1) < 0.15, (n_hole, n_kinetic)


def centre_to_flank(fields):
    size = np.abs(fields)
    return np.mean(size < 0.5) / (np.mean((size > 2) & (size < 5)) / 3)


plain_before, plain_after = centre_to_flank(B_before), centre_to_flank(B_after)
assert abs(plain_after / plain_before - 1) < 0.08, (plain_before, plain_after)

# ---------------- sizes of neglected effects ----------------
bias_over_kT = energy_sigma / (KB * TEMPERATURE)
dipolar_K = 2 * moment * B_before.std() * 1e-3 / KB
log10_thermal = (np.log(ATTEMPT_HZ) - BARRIER_K / TEMPERATURE) / np.log(10)
crossover_K = BARRIER_K / np.log(ATTEMPT_HZ / peak_rate)
x = np.arange(-25, 26)
X, Y, Z = np.meshgrid(x, x, x, indexing="ij")
r2 = (X**2 + Y**2 + Z**2).astype(float)
r2[25, 25, 25] = 1.0
transverse = b * np.sqrt((1 - M_START**2) * np.sum(9 * X**2 * Z**2 / r2**5))
m_values = np.arange(SPIN, -SPIN - 1, -1).astype(float)
raising = np.diag(np.sqrt(SPIN * (SPIN + 1) - m_values[1:] * m_values[:-1]), 1)
Sx = (raising + raising.T) / 2
Sy_squared = -((raising - raising.T) @ (raising - raising.T)) / 4


def ground_gap(field_mT):
    H = (-ANISO_D_K * np.diag(m_values**2) + ANISO_E_K * (Sx @ Sx - Sy_squared)
         - G_FACTOR * MU_B * field_mT * 1e-3 / KB * Sx)
    levels_K = np.linalg.eigvalsh(H)
    return levels_K[1] - levels_K[0]


gap_change = (ground_gap(transverse) / ground_gap(0.0)) ** 2 - 1

# ---------------- printed results ----------------
print(f"spin S = {SPIN}, g = {G_FACTOR:.1f}, cell edge = {CELL_NM:.2f} nm")
print(f"tunnel splitting = {SPLITTING_K:.1e} K, window rms = {SIGMA:.2f} mT")
print(f"dipole field scale b = {b:.3f} mT")
print(f"kappa = {kappa:.2f} mT, eta = {eta:.4f}")
print(f"rate area A = {area:.5f} mT/s, peak rate = {peak_rate:.5f} 1/s")
print(f"predicted tau = {tau:.1f} s = {tau / 60:.2f} min")
print(f"golden rule, largest relative error = {max(rate_errors):.1e}")
print(f"random flips n = {n_random}: width/(kappa n) = {width_ratio:.3f}")
print(f"  centre/(kappa n) = {centre_ratio:.3f}, "
      f"zero-field density/formula = {density_ratio:.3f}")
print(f"narrow window {SIGMA_NARROW} mT: exponent = {power_narrow:.3f} "
      f"(n = {levels[0]:.3f} to {levels[-1]:.3f})")
print(f"  simulated tau = {tau_simulated:.1f} s, "
      f"simulated/predicted = {tau_simulated / tau:.3f}")
print(f"example window {SIGMA} mT: exponent = {power_example:.3f} "
      f"(n = {example_levels[0]:.2f} to {example_levels[-1]:.2f})")
print("example: time (s), simulated M/Ms, predicted M/Ms")
for level in (0.005, 0.01, 0.02, 0.03, 0.04, 0.05):
    when = mean_passage_times(example, [level])[0]
    print(f"  {when:8.4f}  {1 - 2 * level:.3f}  {1 - np.sqrt(when / tau):.4f}")
print(f"time to n=0.03, {SIGMA} mT / {SIGMA_NARROW} mT window = "
      f"{window_time_ratio:.3f}")
print(f"open window {SIGMA_OPEN:.0f} mT: exponent = {power_open:.3f}")
print(f"flat sample slowdown = {film_slowdown:.2f}, "
      f"random-placement estimate = {film_estimate:.2f}")
print(f"hole run: start M/Ms = {s_before.mean():.4f}, "
      f"end = {s_after.mean():.4f}, time = {hole_time:.2f} s")
print(f"  initial field rms = {B_before.std():.2f} mT, "
      f"density at zero = {density_zero:.5f} 1/mT")
print(f"  reversed fraction = {n_hole:.5f}, kinetic = {n_kinetic:.5f}")
print(f"  median field displacement = {displacement:.3f} mT, "
      f"/(kappa n) = {displacement_ratio:.3f}")
print("hole: |B| range (mT), simulated c, kinetic c, c without field motion")
for low, high, seen, kinetic, static in profile:
    print(f"  {low:5.2f}-{high:5.2f}  {seen:.3f}  {kinetic:.3f}  {static:.3f}")
print(f"plain histogram centre/flank: before = {plain_before:.3f}, "
      f"after = {plain_after:.3f}")
print(f"at T = {TEMPERATURE} K: window bias/kT = {bias_over_kT:.3f}")
print(f"rms dipolar bias energy = {dipolar_K:.3f} K")
print(f"barrier = {BARRIER_K:.0f} K, attempt rate = {ATTEMPT_HZ:.0e} 1/s")
print(f"  log10(thermal rate in 1/s) = {log10_thermal:.1f}, "
      f"equals peak tunnel rate at {crossover_K:.2f} K")
print(f"anisotropy D = {ANISO_D_K} K, E = {ANISO_E_K} K; "
      f"model gap = {ground_gap(0.0):.2e} K")
print(f"  rms field along hard axis = {transverse:.2f} mT, "
      f"change of squared gap = {100 * gap_change:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
spin S = 10, g = 2.0, cell edge = 1.25 nm
tunnel splitting = 1.0e-07 K, window rms = 0.50 mT
dipole field scale b = 9.497 mT
kappa = 96.20 mT, eta = 0.1321
rate area A = 0.07654 mT/s, peak rate = 0.06107 1/s
predicted tau = 502.2 s = 8.37 min
golden rule, largest relative error = 2.3e-06
random flips n = 0.01: width/(kappa n) = 0.964
  centre/(kappa n) = 0.099, zero-field density/formula = 1.010
narrow window 0.05 mT: exponent = 0.485 (n = 0.004 to 0.020)
  simulated tau = 538.0 s, simulated/predicted = 1.071
example window 0.5 mT: exponent = 0.492 (n = 0.02 to 0.05)
example: time (s), simulated M/Ms, predicted M/Ms
    0.1139  0.990  0.9849
    0.3220  0.980  0.9747
    1.0078  0.960  0.9552
    2.2221  0.940  0.9335
    3.9688  0.920  0.9111
    6.5117  0.900  0.8861
time to n=0.03, 0.5 mT / 0.05 mT window = 0.963
open window 300 mT: exponent = 0.953
flat sample slowdown = 8.88, random-placement estimate = 4.12
hole run: start M/Ms = 0.5986, end = 0.5865, time = 12.28 s
  initial field rms = 27.81 mT, density at zero = 0.01562 1/mT
  reversed fraction = 0.01035, kinetic = 0.01039
  median field displacement = 0.956 mT, /(kappa n) = 0.960
hole: |B| range (mT), simulated c, kinetic c, c without field motion
   0.00- 0.25  0.511  0.450  0.237
   0.25- 0.50  0.491  0.504  0.324
   0.50- 1.00  0.645  0.656  0.614
   1.00- 1.50  0.794  0.835  0.925
   1.50- 2.00  0.854  0.921  0.995
   2.00- 3.00  0.929  0.963  1.000
   3.00- 5.00  0.952  0.985  1.000
   5.00- 8.00  0.995  0.995  1.000
   8.00-12.00  1.009  0.998  1.000
plain histogram centre/flank: before = 0.523, after = 0.516
at T = 0.1 K: window bias/kT = 0.134
rms dipolar bias energy = 0.747 K
barrier = 25 K, attempt rate = 1e+07 1/s
  log10(thermal rate in 1/s) = -101.6, equals peak tunnel rate at 1.32 K
anisotropy D = 0.29 K, E = 0.046 K; model gap = 4.22e-10 K
  rms field along hard axis = 9.97 mT, change of squared gap = -1.40 %
finished without a failed check
```
